**Charge balance in stacked AlGaN/GaN channels**

The program compares sheet-charge formulas with self-consistent Schrödinger–Poisson solutions for stacks of one to five channels. `SIGMA` is the polarization sheet density, `D_B` and `d_c` are the barrier and GaN layer thicknesses, `PHI` is the surface barrier, and `N_D` is the donor density per buried barrier. For undoped stacks with 20 nm layers, it asserts that the total stays within 4 per cent of the one-channel value, that it lies below `SIGMA`, and that interior channels are nearly empty. With donors, it asserts that each interior channel holds `N_D` within 6 per cent and that the five-channel total follows the donor count within 3 per cent. It also asserts that holes are absent for 40 nm GaN layers and present for 75 nm layers, and that forbidding holes in a stack with 100 nm layers brings the total back to the one-channel value within 4 per cent. The output shows 9.49 × 10¹² cm⁻² for five undoped channels, against 47.07 × 10¹² cm⁻² from multiplication and 41.44 × 10¹² cm⁻² with donors. The last lines estimate the sizes of effects that the sheet-charge model neglects or leaves uncertain. The tunnelling exponent printed there is for a path through a 100 nm GaN layer. The easiest path runs through the 20 nm AlGaN barrier, where the exponent is only about 110 in a one-band estimate and about 70 in a two-band estimate.

## Check in Python

```python
# RESULT UNDER TEST
# Without mobile holes, repeating undoped AlGaN/GaN periods leaves the total
# electron density near its one-channel value. Gauss's law gives
#   electrons = surface donors + internal donors + holes,
# since the polarization sheets +SIGMA and -SIGMA of each barrier cancel.
# Sheet-charge formulas are compared with Schroedinger-Poisson solutions.
# Symbols: SIGMA polarization sheet density, D_B barrier thickness,
# d_c GaN layer thickness, PHI surface barrier, DEC / DEV band offsets,
# GAP GaN gap, KAPPA dielectric constant, share = electrons below a GaN layer.
# Internal units: nm, eV, elementary charge. Depth grows downward, and the
# Fermi level is zero. Surface charge is counted from a flat-band GaN face.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

GAUSS = const.e / const.epsilon_0 * 1e9            # V nm
KIN0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
KB = const.k / const.e                             # eV/K

# Rough typical values for Al0.25Ga0.75N on GaN
SIGMA, D_B, D_C = 0.13, 20.0, 20.0
PHI, DEC, DEV, GAP, KAPPA = 1.4, 0.35, 0.20, 3.4, 9.5
MASS_E, MASS_H, BUFFER = 0.2, 1.5, 60.0
KIN = KIN0 / MASS_E
DOS = 1 / (2 * np.pi * KIN)                        # 1/(eV nm^2), with spin
SLOPE = GAUSS / KAPPA                              # V nm

# Fermi-Dirac integral of order 1/2, tabulated by quadrature
eta_grid = np.linspace(-150, 80, 461)
t_grid = np.linspace(0, 11.5, 1151)
integrand = t_grid**2 / (1 + np.exp(t_grid**2 - eta_grid[:, None]))
table = 4 / np.sqrt(np.pi) * integrand.sum(axis=1) * (t_grid[1] - t_grid[0])
log_fermi = CubicSpline(eta_grid, np.log(table))
log_fermi_slope = log_fermi.derivative()


def fermi_half(eta):
    eta = np.clip(eta, -150, 80)
    value = np.exp(log_fermi(eta))
    return value, value * log_fermi_slope(eta)


def band_density(mass, kt):
    return 2 * (kt * mass / (4 * np.pi * KIN0))**1.5


def solve_stack(periods, d_c=D_C, donors=0.0, doped=10.0, holes=True,
                temp=300.0, h=0.25):
    """Self-consistent solution; donors fill the top part of buried barriers."""
    kt = KB * temp
    nb, nc = round(D_B / h), round(d_c / h)
    tops = [j * (nb + nc) for j in range(periods)]
    size = tops[-1] + nb + round(BUFFER / h) + 1
    offset, fixed = np.zeros(size), np.zeros(size)
    doped_nodes = []
    for j, top in enumerate(tops):
        offset[top + 1:top + nb] = DEC
        offset[top] = DEC if j == 0 else DEC / 2
        offset[top + nb] = DEC / 2
        fixed[top + nb] += SIGMA / h
        if j > 0:
            fixed[top] -= SIGMA / h
            if donors > 0:
                count = round(doped / h)
                fixed[top + 1:top + 1 + count] += donors / (count * h)
                doped_nodes += list(range(top + 1, top + 1 + count))
    valence = -GAP - DEV * offset / DEC
    n_c, n_v = band_density(MASS_E, kt), band_density(MASS_H, kt)
    a = KAPPA / h**2

    def hole_density(u):
        if not holes:
            return np.zeros(size), np.zeros(size)
        value, slope = fermi_half((u + valence) / kt)
        return n_v * value, n_v * slope / kt

    def classical_electrons(u):
        value, slope = fermi_half(-(u + offset) / kt)
        return n_c * value, -n_c * slope / kt

    def poisson(u, electrons):
        u = u.copy()
        for _ in range(2000):
            n, dn = electrons(u)
            p, dp = hole_density(u)
            rho, drho = fixed + p - n, dp - dn
            res = np.zeros(size)
            res[1:-1] = a * (u[2:] - 2 * u[1:-1] + u[:-2]) - GAUSS * rho[1:-1]
            res[-1] = a * (u[-2] - u[-1]) - GAUSS * rho[-1] / 2
            band = np.zeros((3, size))
            band[0, 2:] = a
            band[2, :-1] = a
            band[1] = -2 * a - GAUSS * drho
            band[1, 0] = 1.0
            band[1, -1] = -a - GAUSS * drho[-1] / 2
            step = solve_banded((1, 1), band, -res)
            largest = np.max(np.abs(step))
            u += step * min(1.0, 0.4 / max(largest, 1e-30))
            if largest < 1e-6:
                return u
        raise RuntimeError("Poisson iteration did not converge")

    u = poisson(np.full(size, PHI - DEC), classical_electrons)
    for _ in range(80):
        diagonal = 2 * KIN / h**2 + (u + offset)[1:-1]
        side = np.full(size - 3, -KIN / h**2)
        energy, psi = eigh_tridiagonal(diagonal, side, select='v',
                                       select_range=(-10.0, 12 * kt))
        weight = np.zeros((len(energy), size))
        weight[:, 1:-1] = psi.T**2 / h

        def quantum_electrons(v, old=u, en=energy, w=weight):
            arg = -(en[:, None] + (v - old)[None, :]) / kt
            n = DOS * kt * np.einsum('kz,kz->z', w, np.logaddexp(0, arg))
            dn = -DOS * np.einsum('kz,kz->z', w, expit(arg))
            return n, dn

        new = poisson(u, quantum_electrons)
        change = np.max(np.abs(new - u))
        n = quantum_electrons(new)[0]
        u = new
        if change < 2e-4:
            break
    else:
        raise RuntimeError("Schroedinger-Poisson loop did not converge")
    p = hole_density(u)[0]
    edges = tops + [size]
    channel = np.array([n[edges[j]:edges[j + 1]].sum() * h
                        for j in range(periods)])
    hole = np.array([p[t - nc // 2:t + nc // 2].sum() * h for t in tops[1:]])
    surface = SIGMA + (u[1] - u[0]) / (h * SLOPE)
    # Convergence check of the solver: Gauss's law over the whole stack
    supplied = surface + donors * (periods - 1) + p.sum() * h
    assert abs(supplied - channel.sum()) < 1e-3 * SIGMA
    margin = min((u + offset)[doped_nodes]) if doped_nodes else None
    return dict(n=channel, total=channel.sum(), p=hole, holes=p.sum() * h,
                surface=surface, depth=-u[nb], margin=margin)


def close(value, target, tolerance):
    return abs(value - target) <= tolerance * abs(target)


# One channel: closed upper and lower estimates bracket the full solution
def hard_wall_depth(n):
    b = (4.125 / (2 * KIN) * SLOPE * n)**(1 / 3)
    return KIN * b**2 / 4 + 33 / 16 * SLOPE * n / b + n / DOS


upper = SIGMA - (PHI - DEC) / (SLOPE * D_B)
lower = brentq(lambda n: n - upper + hard_wall_depth(n) / (SLOPE * D_B),
               1e-4, SIGMA)
undoped = {m: solve_stack(m) for m in (1, 2, 3, 5)}
one = undoped[1]['total']
assert lower < one < upper
coarse = solve_stack(1, h=0.5)['total']
assert close(coarse, one, 0.02)

# Repeating undoped periods: same total, electrons at top and bottom only.
# Tolerances cover well depth and the finite width of the electron cloud.
share = SIGMA * D_B / (D_B + D_C)
for m in (2, 3, 5):
    run = undoped[m]
    assert close(run['total'], one, 0.04)
    assert run['total'] < SIGMA
    assert close(run['n'][-1], share, 0.10)
    assert np.all(run['n'][1:-1] < 0.06 * one)
    assert run['holes'] < 1e-6
thin = solve_stack(5, d_c=5.0)
assert thin['total'] < SIGMA
hot = solve_stack(3, temp=450.0)
assert close(hot['total'], one, 0.05)

# Donors in each buried barrier: each added period now adds electrons
N_D = 0.08
doped = solve_stack(5, donors=N_D)
share_doped = (SIGMA * D_B - N_D * (D_B - 5.0)) / (D_B + D_C)
assert close(doped['total'], one + 4 * N_D, 0.03)
assert np.all(np.abs(doped['n'][1:-1] / N_D - 1) < 0.06)
assert close(doped['n'][-1], share_doped + N_D, 0.08)
assert doped['margin'] > 0.15          # donors stay ionized
moved = solve_stack(3, donors=N_D, doped=5.0)
assert close(moved['n'][1], N_D, 0.06)

# Holes: they appear only for thick GaN layers, and they carry the gain
critical = D_B * GAP / (SLOPE * SIGMA * D_B - GAP)
below = solve_stack(2, d_c=40.0, h=0.5)
above = solve_stack(2, d_c=75.0, h=0.5)
assert 40.0 < critical < 75.0
assert below['holes'] < 1e-4 and above['holes'] > 1e-3
THICK = 100.0
with_holes = solve_stack(3, d_c=THICK, h=0.5)
no_holes = solve_stack(3, d_c=THICK, holes=False, h=0.5)
hole_bound = SIGMA - GAP / SLOPE * (1 / D_B + 1 / THICK)
assert close(no_holes['total'], one, 0.04)
assert close(with_holes['total'] - with_holes['holes'], one, 0.04)
assert close(with_holes['n'][1], with_holes['p'][0], 0.15)
assert 0.5 * hole_bound < with_holes['p'][0] < hole_bound

# Sizes of effects left out of the sheet-charge model
kt = KB * 300
acceptors = np.sqrt(2 * 1e-5 * (GAP / 2) / SLOPE)  # 1e16 cm^-3, half-gap bend
field_thick = GAP / THICK
tunnel = 4 / 3 * GAP**1.5 / (np.sqrt(KIN) * field_thick)
intrinsic = np.sqrt(band_density(MASS_E, kt) * band_density(MASS_H, kt)) \
    * np.exp(-GAP / (2 * kt))
LIFETIME = 1e-9
wait = with_holes['p'][0] * LIFETIME / (intrinsic * THICK)
MOBILITY = 1800.0


def resistance(n):
    return 1 / (const.e * n * 1e14 * MOBILITY)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


def listing(values):
    return ", ".join(f"{100 * v:.2f}" for v in values)


U = "1e12 cm^-2"
print("Inputs (rough typical values)")
show("polarization sheet density", 100 * SIGMA, U)
show("same as charge", SIGMA * 1e14 * const.e * 1e6, "uC/cm2")
print(f"barrier, GaN layer: {D_B:.0f}, {D_C:.0f} nm")
print(f"surface barrier, band offsets c/v: {PHI}, {DEC}, {DEV} eV")
print(f"GaN gap {GAP} eV; dielectric constant {KAPPA}")
print(f"electron, hole mass: {MASS_E}, {MASS_H} electron masses")
print("One channel, 300 K")
show("lower estimate (hard wall)", 100 * lower, U)
show("computed density", 100 * one, U)
show("upper estimate (zero well depth)", 100 * upper, U)
show("band-edge depth at channel", undoped[1]['depth'], "eV", 3)
print("Undoped stacks, channels from top to bottom")
for m in (2, 3, 5):
    print(f"{m} channels: {listing(undoped[m]['n'])} {U}")
    show(f"{m} channels, total", 100 * undoped[m]['total'], U)
show("bottom channel, formula", 100 * share, U)
show("5 channels, naive total", 500 * one, U)
show("5 channels with 5 nm GaN, total", 100 * thin['total'], U)
print("Five channels, donors in upper 10 nm of buried barriers")
show("donors per buried barrier", 100 * N_D, U)
print(f"channels: {listing(doped['n'])} {U}")
show("total computed", 100 * doped['total'], U)
show("total formula", 100 * (one + 4 * N_D), U)
show("bottom channel, formula", 100 * (share_doped + N_D), U)
show("surface donors", 100 * doped['surface'], U)
show("lowest band edge at donors", doped['margin'], "eV")
show("3 channels, donors in upper 5 nm, middle", 100 * moved['n'][1], U)
print("Three channels, 100 nm GaN layers")
show("critical GaN thickness, zero well depth", critical, "nm", 1)
print(f"channels, holes allowed: {listing(with_holes['n'])} {U}")
print(f"holes at buried barriers: {listing(with_holes['p'])} {U}")
show("upper bound on holes per barrier", 100 * hole_bound, U)
show("total, holes allowed", 100 * with_holes['total'], U)
show("total, holes forbidden", 100 * no_holes['total'], U)
print("Sheet resistance at a rough 1800 cm2/Vs")
show("5 undoped channels", resistance(undoped[5]['total']), "ohm/sq", 0)
show("5 channels, naive", resistance(5 * one), "ohm/sq", 0)
show("5 doped channels, same mobility", resistance(doped['total']),
     "ohm/sq", 0)
print("Sizes of neglected or uncertain effects")
show("3 channels at 450 K, total", 100 * hot['total'], U)
show("grid change 0.25 to 0.5 nm, one channel", 100 * (coarse - one), U, 3)
show("surface level shift of 0.3 eV, fixed well depth", 100 * 0.3 / (SLOPE * D_B), U)
show("10 percent less polarization, fixed well depth", 10 * SIGMA, U)
show("buffer acceptors 1e16 cm^-3, half-gap bend", 100 * acceptors, U)
show("donors 1e16 cm^-3, per period", 100 * 1e-5 * (D_B + D_C), U, 3)
show("field in 20 nm GaN layer (breakdown roughly 3)",
     10 * SLOPE * share, "MV/cm")
show("field in top barrier", 10 * SLOPE * (SIGMA - one), "MV/cm")
show("gap tunnelling exponent, 100 nm GaN (not the easiest path)",
     tunnel, "(no unit)", 0)
print(f"dark hole build-up at room temperature, 1 ns lifetime: {wait:.1e} s")
print("finished without a failed check")
```

It prints:

```
Inputs (rough typical values)
polarization sheet density: 13.00 1e12 cm^-2
same as charge: 2.08 uC/cm2
barrier, GaN layer: 20, 20 nm
surface barrier, band offsets c/v: 1.4, 0.35, 0.2 eV
GaN gap 3.4 eV; dielectric constant 9.5
electron, hole mass: 0.2, 1.5 electron masses
One channel, 300 K
lower estimate (hard wall): 9.02 1e12 cm^-2
computed density: 9.41 1e12 cm^-2
upper estimate (zero well depth): 10.24 1e12 cm^-2
band-edge depth at channel: 0.324 eV
Undoped stacks, channels from top to bottom
2 channels: 3.01, 6.48 1e12 cm^-2
2 channels, total: 9.49 1e12 cm^-2
3 channels: 2.91, 0.19, 6.40 1e12 cm^-2
3 channels, total: 9.49 1e12 cm^-2
5 channels: 2.88, 0.09, 0.05, 0.10, 6.37 1e12 cm^-2
5 channels, total: 9.49 1e12 cm^-2
bottom channel, formula: 6.50 1e12 cm^-2
5 channels, naive total: 47.07 1e12 cm^-2
5 channels with 5 nm GaN, total: 10.25 1e12 cm^-2
Five channels, donors in upper 10 nm of buried barriers
donors per buried barrier: 8.00 1e12 cm^-2
channels: 6.11, 7.99, 8.00, 8.01, 11.33 1e12 cm^-2
total computed: 41.44 1e12 cm^-2
total formula: 41.41 1e12 cm^-2
bottom channel, formula: 11.50 1e12 cm^-2
surface donors: 9.44 1e12 cm^-2
lowest band edge at donors: 0.32 eV
3 channels, donors in upper 5 nm, middle: 8.00 1e12 cm^-2
Three channels, 100 nm GaN layers
critical GaN thickness, zero well depth: 43.8 nm
channels, holes allowed: 7.57, 1.78, 3.59 1e12 cm^-2
holes at buried barriers: 1.76, 1.75 1e12 cm^-2
upper bound on holes per barrier: 2.29 1e12 cm^-2
total, holes allowed: 12.94 1e12 cm^-2
total, holes forbidden: 9.42 1e12 cm^-2
Sheet resistance at a rough 1800 cm2/Vs
5 undoped channels: 365 ohm/sq
5 channels, naive: 74 ohm/sq
5 doped channels, same mobility: 84 ohm/sq
Sizes of neglected or uncertain effects
3 channels at 450 K, total: 9.53 1e12 cm^-2
grid change 0.25 to 0.5 nm, one channel: -0.001 1e12 cm^-2
surface level shift of 0.3 eV, fixed well depth: 0.79 1e12 cm^-2
10 percent less polarization, fixed well depth: 1.30 1e12 cm^-2
buffer acceptors 1e16 cm^-3, half-gap bend: 0.42 1e12 cm^-2
donors 1e16 cm^-3, per period: 0.040 1e12 cm^-2
field in 20 nm GaN layer (breakdown roughly 3): 1.24 MV/cm
field in top barrier: 0.68 MV/cm
gap tunnelling exponent, 100 nm GaN (not the easiest path): 563 (no unit)
dark hole build-up at room temperature, 1 ns lifetime: 6.3e+17 s
finished without a failed check
```
